# Stable surface-potential gain from a negative-capacitance gate layer: verification in Python

```python
# Result under test: a linear layer of capacitance -CF (CF > 0) directly in
# series with a semiconductor capacitance CS > 0, driven by a voltage V, has
# a stable state with surface-potential gain d(psi)/dV > 1 if and only if
# CS < CF. The gain is then 1/(1 - CS/CF).
# psi: surface potential (V); Q: gate charge per area (C/cm2);
# capacitances in F/cm2, lengths in cm, permittivities in F/cm.
# Further tests: positive interlayer, internal metal plate, lateral domains.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma

q = const.e
eps0 = const.epsilon_0 * 1e-2
kB_eV = const.k / const.e

# Round model inputs, rough values for silicon under a hafnia-type layer
T0 = 300.0
NA = 3e18
ni300 = 1e10
gap = 1.12
Nc = 2.8e19
eps_s = 11.7 * eps0
CF = 6e-6
t = 10e-7
psi0 = 0.70
vt0 = kB_eV * T0


def minority_density(T):
    ni = ni300 * (T / 300) ** 1.5 * np.exp(
        -gap / (2 * kB_eV) * (1 / T - 1 / 300))
    return ni ** 2 / NA


def charge(psi, T=T0):
    vt, n0 = kB_eV * T, minority_density(T)
    f = (NA * (psi + vt * np.expm1(-psi / vt))
         + n0 * (vt * np.expm1(psi / vt) - psi))
    return np.sqrt(2 * eps_s * q * f)


def cap(psi, T=T0):
    vt, n0 = kB_eV * T, minority_density(T)
    rho = q * (-NA * np.expm1(-psi / vt) + n0 * np.expm1(psi / vt))
    return eps_s * rho / charge(psi, T)


def gate_voltage(psi, T=T0):
    return psi - charge(psi, T) / CF


def gain_formula(CS, CFmag=CF):
    return 1 / (1 - CS / CFmag)


# --- Test 1: relaxation of linear stacks through a series resistance ---
# Capacitances are in units of CF; the elastance of the interlayer is 1/Cox.
def relax(CS, elastance_ox):
    drive, dt = 0.1, 0.05
    Q = np.zeros_like(CS)
    for _ in range(10000):
        residual = drive - Q / CS - Q * elastance_ox + Q
        Q = np.clip(Q + dt * residual, -1e6, 1e6)
    residual = drive - Q / CS - Q * elastance_ox + Q
    return np.abs(residual) < 1e-8, Q / CS / drive


ratios = np.array([0.2, 0.5, 0.8, 0.95, 1.0, 1.06, 1.5, 3.0])
settled, measured_gain = relax(ratios, np.zeros_like(ratios))
assert np.array_equal(settled, ratios < 1)
assert np.all(measured_gain[settled] > 1)
assert np.allclose(measured_gain[settled],
                   gain_formula(ratios[settled], 1.0), rtol=1e-6)

CSg, Coxg = [x.ravel() for x in np.meshgrid(
    ratios, np.array([0.5, 0.8, 1.25, 2.0, 5.0]))]
settled_ox, gain_ox = relax(CSg, 1 / Coxg)
window = (CSg * Coxg / (CSg + Coxg) < 1) & (Coxg > 1)
assert np.array_equal(settled_ox & (gain_ox > 1), window)
assert np.any(settled_ox & (gain_ox < 1))
assert np.allclose(gain_ox[settled_ox],
                   (1 / (1 + CSg * (1 / Coxg - 1)))[settled_ox], rtol=1e-6)


# --- Test 2: semiconductor charge from a grid solution of Poisson ---
def grid_charge(psi_s):
    n0, L, N = minority_density(T0), 60e-7, 3000
    h = L / N
    x = np.linspace(0, L, N + 1)
    W = np.sqrt(2 * eps_s * psi_s / (q * NA))
    u = psi_s * np.clip(1 - x / W, 0, None) ** 2

    def curvature(v):
        return q / eps_s * (-NA * np.expm1(-v / vt0)
                            + n0 * np.expm1(v / vt0))

    for _ in range(300):
        v = u[1:-1]
        F = (u[:-2] - 2 * v + u[2:]) / h ** 2 - curvature(v)
        slope = q / eps_s / vt0 * (NA * np.exp(-v / vt0)
                                  + n0 * np.exp(v / vt0))
        band = np.full((3, N - 1), 1 / h ** 2)
        band[1] = -2 / h ** 2 - slope
        step = solve_banded((1, 1), band, -F)
        u[1:-1] += np.clip(step, -0.05, 0.05)
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    return eps_s * ((u[0] - u[1]) / h + h / 2 * curvature(u[0]))


for p in (psi0, 1.05):
    assert abs(grid_charge(p) / charge(p) - 1) < 2e-3
    C_grid = (grid_charge(p + 1e-3) - grid_charge(p - 1e-3)) / 2e-3
    # grid spacing and finite step limit this comparison
    assert abs(C_grid / cap(p) - 1) < 5e-3

# --- Test 3: gain and stability from minimizing the free energy ---
psi_c = brentq(lambda p: cap(p) - CF, psi0, 1.4)
V_c = gate_voltage(psi_c)


def energy(psi, V):
    # microjoule per cm2, up to a constant independent of psi and V
    Q = charge(psi)
    stored = psi * Q - quad(charge, 0.3, psi, epsabs=1e-16,
                            epsrel=1e-11)[0]
    return 1e6 * (stored - Q ** 2 / (2 * CF) - V * Q)


def minimum(V):
    return minimize_scalar(lambda p: energy(p, V), bounds=(0.35, psi_c),
                           method="bounded", options={"xatol": 1e-10}).x


CS0, Q0, V0 = cap(psi0), charge(psi0), gate_voltage(psi0)
A0 = gain_formula(CS0)
A_energy = (minimum(V0 + 0.01) - minimum(V0 - 0.01)) / 0.02
assert abs(minimum(V0) - psi0) < 1e-5
assert abs(A_energy / A0 - 1) < 1e-3
assert gate_voltage(psi_c - 0.01) < V_c > gate_voltage(psi_c + 0.01)
psi_top = brentq(lambda p: gate_voltage(p) - V0, psi_c, 1.4)
barrier = energy(psi_top, V0) - energy(psi0, V0)
assert barrier > 0
assert energy(psi_top, V0) > energy(psi_top + 0.01, V0)
assert energy(1.4, V0) < energy(psi0, V0)

dV = 0.05
dpsi_linear = A0 * dV
dpsi_full = brentq(lambda p: gate_voltage(p) - V0 - dV,
                   psi0, psi_c) - psi0
assert abs(dpsi_full / dpsi_linear - 1) < 0.02
decade = vt0 * np.log(10)
swing = decade / A0
swing_full = (gate_voltage(psi0 + decade / 2)
              - gate_voltage(psi0 - decade / 2))
assert abs(swing_full / swing - 1) < 0.01

# --- Test 4: interlayer in the nonlinear example ---
t_ox = 0.8e-7
eps_ox = 3.9 * eps0
Cox = eps_ox / t_ox
A_ox = 1 / (1 + CS0 * (1 / Cox - 1 / CF))
d = 1e-4
A_ox_fd = 2 * d / (gate_voltage(psi0 + d) + charge(psi0 + d) / Cox
                   - gate_voltage(psi0 - d) - charge(psi0 - d) / Cox)
assert abs(A_ox_fd / A_ox - 1) < 1e-5
t_ox_max = eps_ox / CF


# --- Test 5: internal metal plate shared by two equal patches ---
def plate_energy(q1, q2, CS):
    total = (q1 + q2) / 2
    return total ** 2 / (2 * CS) - (q1 ** 2 + q2 ** 2) / (4 * CF)


s = 1e-7
assert plate_energy(s, s, CS0) > 0
assert plate_energy(s, -s, CS0) < 0

# --- Test 6: lateral polarization waves without an internal plate ---
eps_b = 25 * eps0
Cb = eps_b / t
a_mag = 1 / (t * (CF + Cb))


def wave_response(k, CS):
    W = eps_s / CS
    return 1 / (k * (eps_b / np.tanh(k * t) + eps_s / np.tanh(k * W)))


def wave_response_grid(k, CS, n=400):
    h1, h2 = t / n, eps_s / CS / n
    e = np.r_[np.full(n, eps_b), np.full(n, eps_s)]
    h = np.r_[np.full(n, h1), np.full(n, h2)]
    link, mass = e / h, k ** 2 * e * h / 2
    band = np.zeros((3, 2 * n - 1))
    band[1] = link[:-1] + link[1:] + mass[:-1] + mass[1:]
    band[0, 1:] = -link[1:-1]
    band[2, :-1] = -link[1:-1]
    source = np.zeros(2 * n - 1)
    source[n - 1] = 1
    return solve_banded((1, 1), band, source)[n - 1]


for k in (1e5, 1e6, 4e6):
    assert abs(wave_response_grid(k, CS0) / wave_response(k, CS0) - 1) < 1e-3
for factor in (0.99, 1.01):
    stiffness = wave_response_grid(1e2, factor * CF) - a_mag * t
    assert (stiffness > 0) == (factor < 1)
k_grid = np.geomspace(1e5, 1e8, 20001)
g_needed = (a_mag - wave_response(k_grid, CS0) / t) / k_grid ** 2
i_max = np.argmax(g_needed)
assert 0 < i_max < len(k_grid) - 1 and g_needed[i_max] > 0
length_min = np.sqrt(g_needed[i_max] / a_mag)
k_worst = k_grid[i_max]
# the uniform state is unstable at this wavenumber if the length is halved
stiff_half = (wave_response_grid(k_worst, CS0) - a_mag * t
              + a_mag * (length_min / 2) ** 2 * k_worst ** 2 * t)
assert stiff_half < 0


# --- Test 7: electron degeneracy at the upper stability limit ---
def fermi(j, eta):
    return quad(lambda u: 2 * u ** (2 * j + 1) * expit(eta - u * u),
                0, 12, epsabs=1e-13, epsrel=1e-10,
                limit=200)[0] / gamma(j + 1)


def cap_degenerate(psi):
    eta = np.log(minority_density(T0) / Nc) + psi / vt0
    Q = np.sqrt(2 * eps_s * q * (NA * (psi - vt0)
                                + vt0 * Nc * fermi(1.5, eta)))
    return eps_s * q * (NA + Nc * fermi(0.5, eta)) / Q


assert abs((fermi(1.5, 1.01) - fermi(1.5, 0.99)) / 0.02
           / fermi(0.5, 1.0) - 1) < 1e-4
assert abs(cap_degenerate(psi0) / CS0 - 1) < 1e-4
psi_c_deg = brentq(lambda p: cap_degenerate(p) - CF, 0.9, 1.3)
assert psi_c_deg > psi_c

# --- Other neglected effects ---
T_hot = 358.0
psi_c_hot = brentq(lambda p: cap(p, T_hot) - CF, psi0, 1.4)
offset = 1e-7
P_r = 15e-6
P0 = Q0 * (1 + Cb / CF)
slope_loss = 3 * (P0 / P_r) ** 2

u = 1e6
print(f"Temperature: {T0:.0f} K; thermal voltage: {vt0*1e3:.2f} mV")
print(f"Acceptor density: {NA:.1e} cm^-3")
print(f"Intrinsic density, rough: {ni300:.1e} cm^-3")
print(f"Silicon relative permittivity: {eps_s/eps0:.1f}")
print(f"Layer thickness: {t*1e7:.1f} nm")
print(f"Layer |C_F|: {CF*u:.2f} uF/cm2")
print(f"Layer effective relative permittivity: {-CF*t/eps0:.1f}")
for p in (0.1, 0.3, 0.7, 1.0):
    print(f"psi={p:.1f} V: C_S={cap(p)*u:.3f} uF/cm2, "
          f"gain={gain_formula(cap(p)):.3f}")
print(f"Working surface potential: {psi0:.3f} V")
print(f"Working charge: {Q0*u:.4f} uC/cm2")
print(f"Working C_S: {CS0*u:.4f} uF/cm2; C_S/|C_F|: {CS0/CF:.4f}")
print(f"Layer voltage: {-Q0/CF:.4f} V")
print(f"Gate voltage from flat band: {V0:.4f} V")
print(f"Gain, formula: {A0:.4f}; from energy minima: {A_energy:.4f}")
print(f"Gate step: {dV*1e3:.1f} mV")
print(f"psi step, linear: {dpsi_linear*1e3:.2f} mV")
print(f"psi step, nonlinear C_S: {dpsi_full*1e3:.2f} mV")
print(f"psi per decade of surface electrons: {decade*1e3:.2f} mV")
print(f"Gate voltage per decade: {swing*1e3:.2f} mV")
print(f"Upper stability limit: psi={psi_c:.4f} V, gate={V_c:.4f} V")
print(f"Energy barrier top at working gate bias: psi={psi_top:.4f} V")
print(f"Barrier, Boltzmann model: {barrier:.4f} uJ/cm2")
print(f"Oxide interlayer: {t_ox*1e7:.2f} nm, C_ox={Cox*u:.3f} uF/cm2")
print(f"Interlayer relative permittivity: {eps_ox/eps0:.1f}")
print(f"Gain with interlayer: {A_ox:.4f}")
print(f"Interlayer thickness where gain is one: {t_ox_max*1e7:.3f} nm")
print(f"Layer background relative permittivity: {eps_b/eps0:.1f}")
print(f"Lower bound on sqrt(g/|a|), from depth-uniform ripples: {length_min*1e7:.3f} nm")
print(f"Most dangerous period of depth-uniform ripples: {2*np.pi/k_worst*1e7:.2f} nm")
print(f"Conduction-band density of states, rough: {Nc:.1e} cm^-3")
print(f"Upper stability-limit psi with degeneracy: {psi_c_deg:.4f} V")
print(f"Inversion-charge offset, rough: {offset*1e7:.1f} nm")
print(f"Capacitance ceiling from offset: {eps_s/offset*u:.2f} uF/cm2")
print(f"Hot case: {T_hot:.0f} K; band gap used: {gap:.2f} eV")
print(f"Hot gain at working psi: {gain_formula(cap(psi0,T_hot)):.4f}")
print(f"Hot upper stability limit: psi={psi_c_hot:.4f} V, "
      f"gate={gate_voltage(psi_c_hot,T_hot):.4f} V")
print(f"Gain if |C_F| falls by 10 percent: {gain_formula(CS0,0.9*CF):.4f}")
print(f"Remanent polarization, rough: {P_r*u:.1f} uC/cm2")
print(f"Working layer polarization: {P0*u:.3f} uC/cm2")
print(f"Loss of layer slope |dE/dP|: {slope_loss*100:.2f} percent")
print(f"Layer field: {-Q0/CF/t*1e-6:.4f} MV/cm")
print(f"Silicon surface field: {Q0/eps_s*1e-6:.4f} MV/cm")
print("verified")
```

It prints:

```
Temperature: 300 K; thermal voltage: 25.85 mV
Acceptor density: 3.0e+18 cm^-3
Intrinsic density, rough: 1.0e+10 cm^-3
Silicon relative permittivity: 11.7
Layer thickness: 10.0 nm
Layer |C_F|: 6.00 uF/cm2
Layer effective relative permittivity: -67.8
psi=0.1 V: C_S=1.788 uF/cm2, gain=1.424
psi=0.3 V: C_S=0.953 uF/cm2, gain=1.189
psi=0.7 V: C_S=0.608 uF/cm2, gain=1.113
psi=1.0 V: C_S=0.851 uF/cm2, gain=1.165
Working surface potential: 0.700 V
Working charge: 0.8194 uC/cm2
Working C_S: 0.6077 uF/cm2; C_S/|C_F|: 0.1013
Layer voltage: -0.1366 V
Gate voltage from flat band: 0.5634 V
Gain, formula: 1.1127; from energy minima: 1.1127
Gate step: 50.0 mV
psi step, linear: 55.63 mV
psi step, nonlinear C_S: 55.51 mV
psi per decade of surface electrons: 59.53 mV
Gate voltage per decade: 53.50 mV
Upper stability limit: psi=1.0759 V, gate=0.8797 V
Energy barrier top at working gate bias: psi=1.1681 V
Barrier, Boltzmann model: 0.5073 uJ/cm2
Oxide interlayer: 0.80 nm, C_ox=4.316 uF/cm2
Interlayer relative permittivity: 3.9
Gain with interlayer: 0.9620
Interlayer thickness where gain is one: 0.576 nm
Layer background relative permittivity: 25.0
Lower bound on sqrt(g/|a|), from depth-uniform ripples: 1.524 nm
Most dangerous period of depth-uniform ripples: 16.61 nm
Conduction-band density of states, rough: 2.8e+19 cm^-3
Upper stability-limit psi with degeneracy: 1.0903 V
Inversion-charge offset, rough: 1.0 nm
Capacitance ceiling from offset: 10.36 uF/cm2
Hot case: 358 K; band gap used: 1.12 eV
Hot gain at working psi: 1.1132
Hot upper stability limit: psi=1.0515 V, gate=0.8523 V
Gain if |C_F| falls by 10 percent: 1.1268
Remanent polarization, rough: 15.0 uC/cm2
Working layer polarization: 1.122 uC/cm2
Loss of layer slope |dE/dP|: 1.68 percent
Layer field: -0.1366 MV/cm
Silicon surface field: 0.7909 MV/cm
verified
```
